# Nernst–Lindemann heat capacity from two coupled atoms

The Nernst–Lindemann formula gives half of the vibrational modes the frequency $\omega$ and the other half $\omega/2$:

$$C=\frac{3Nk}{2}\left[E\!\left(\frac{\theta}{T}\right)+E\!\left(\frac{\theta}{2T}\right)\right],\qquad E(x)=\frac{x^2e^x}{(e^x-1)^2}=\left[\frac{x/2}{\sinh(x/2)}\right]^2 .$$

Here $N$ is the number of atoms, $k$ is Boltzmann's constant, $\omega$ is an angular frequency and $\theta=\hbar\omega/k$. Two atoms on springs obey this formula exactly.

## The model

Two atoms of mass $m$ are each tied to a fixed site by an isotropic spring $\kappa_0>0$. A coupling $\kappa_1$ acts on the difference of their displacements $\mathbf u_1$ and $\mathbf u_2$:

$$V=\frac{\kappa_0}{2}\left(\mathbf u_1^2+\mathbf u_2^2\right)+\frac{\kappa_1}{2}\left(\mathbf u_1-\mathbf u_2\right)^2 .$$

The three Cartesian directions separate, and each has the dynamical matrix

$$D=\frac1m\begin{pmatrix}\kappa_0+\kappa_1&-\kappa_1\\-\kappa_1&\kappa_0+\kappa_1\end{pmatrix}.$$

The in-phase vector $(1,1)$ has the squared frequency $\kappa_0/m$, and the out-of-phase vector $(1,-1)$ has $(\kappa_0+2\kappa_1)/m$. We choose $\kappa_1=3\kappa_0/2$. The squared frequencies are then $\kappa_0/m$ and $4\kappa_0/m$, so the frequencies are $\omega/2$ and $\omega$ with $\omega=2\sqrt{\kappa_0/m}$.

## Heat capacity

A quantum oscillator of frequency $\omega$ has the mean energy

$$U=\hbar\omega\left[\frac12+\frac{1}{e^{\hbar\omega/kT}-1}\right].$$

Its derivative at fixed spring constants is $dU/dT=kE(\hbar\omega/kT)$. The model has three modes at each frequency, so

$$C=3k\left[E\!\left(\frac{\theta}{T}\right)+E\!\left(\frac{\theta}{2T}\right)\right],$$

which is the Nernst–Lindemann formula for $N=2$. Independent copies of the pair add their heat capacities and give the formula for every even $N$.

## High temperature: match the second moment

For small $x$, $E(x)=1-x^2/12+x^4/240-\dots$. Averaging over the modes of any harmonic system with $3N$ modes of bounded, nonzero frequency gives

$$\frac{C}{3Nk}=1-\frac{1}{12}\left(\frac{\hbar}{kT}\right)^2\langle\omega^2\rangle+\frac{1}{240}\left(\frac{\hbar}{kT}\right)^4\langle\omega^4\rangle-\dots$$

In the pair, $\langle\omega^2\rangle$ is half the trace of $D$:

$$\langle\omega^2\rangle=\frac{\kappa_0+\kappa_1}{m}=\frac{5\kappa_0}{2m}=\frac58\,\omega^2 .$$

The Debye spectrum has the normalised density $3\omega'^2/\omega_D^3$ up to $\omega_D=k\theta_D/\hbar$, hence $\langle\omega'^2\rangle=\frac35\omega_D^2$. Equal second moments require

$$\theta=\sqrt{\frac{24}{25}}\;\theta_D ,$$

a ratio $\theta/\theta_D$ of 0.980. The two curves then agree through order $T^{-2}$. They differ at the next order, because the fourth moments are $\frac{17}{32}\omega^4$ and $\frac37\omega_D^4$:

$$\frac{C-C_D}{3Nk}\to\frac{1}{240}\left[\frac{17}{32}\left(\frac{24}{25}\right)^2-\frac37\right]\left(\frac{\theta_D}{T}\right)^4 .$$

The bracket equals 0.0610. It is positive, so the pair approaches the classical limit from above the Debye curve.

## Low temperature: a gap instead of a continuum

For large $x$, $E(x)\to x^2e^{-x}$. The lower frequency dominates, and

$$\frac{C}{3Nk}\to\frac12\left(\frac{\theta}{2T}\right)^2e^{-\theta/2T}.$$

The Debye spectrum extends to zero frequency and gives a power law instead:

$$\frac{C_D}{3Nk}=3\left(\frac{T}{\theta_D}\right)^3\int_0^{\theta_D/T}\frac{y^4e^y}{(e^y-1)^2}\,dy\;\to\;\frac{4\pi^4}{5}\left(\frac{T}{\theta_D}\right)^3 .$$

The ratio $C/C_D$ therefore tends to zero as $T\to0$, even though the second moments match.

## Numbers on the scale of diamond

We take $\theta_D$ = 2250 K for diamond (compiled value, Råsander 2015, temperature not stated) and hold it constant. Matching gives $\theta$ = 2205 K and $\theta/2$ = 1102 K. With $m$ = 12.011 amu, the springs of the pair are $\kappa_0=m(k\theta/2\hbar)^2$ = 415 N/m and $\kappa_1$ = 623 N/m. These are parameters of the model, fixed by the matching condition.

| $T$ (K) | Pair, $C/3Nk$ | Debye, $C_D/3Nk$ | $C/C_D$ |
|---|---|---|---|
| 100 | 9.92 × 10⁻⁴ | 0.00684 | 0.145 |
| 200 | 0.0629 | 0.0541 | 1.16 |
| 400 | 0.337 | 0.301 | 1.12 |
| 600 | 0.561 | 0.541 | 1.04 |
| 1000 | 0.791 | 0.786 | 1.01 |

At the four tabulated temperatures from 200 to 1000 K, the pair lies above the Debye curve. At 100 K it lies below. Both curves are continuous, so they cross between 100 and 200 K. The low-temperature form of the pair gives 9.92 × 10⁻⁴ at 100 K, which agrees with the full formula to within one part in a thousand.